Why Gaussian contact-diameter spread does not fix the missing-contact rate

**The argument under review**

The manuscript considers printed contact holes with a mean diameter of 19.9 nm and a standard deviation of 1.55 nm. Their histogram follows a Gaussian closely. A missing contact is identified with zero diameter, which lies 12.8 standard deviations below the mean, and the Gaussian tail then gives a missing rate near 10⁻³⁷ per contact. The manuscript adds that any excess over this figure would have to come from the graininess of the acid counts.

Two questions need separate answers. Does the spread of the open contacts determine how often a contact fails to open? And does counting noise by itself make failures more frequent than a Gaussian allows? A model simple enough to be summed numerically can decide both.

**A model in which the rate can be computed**

Lengths are in nanometres, and counts refer to one blur volume, the region over which acid diffuses. The number of absorbed photons is Poisson with mean μ. Each photon releases a Poisson number Y of acids with mean m, and A is the total. The quencher count B is independent and Poisson with mean b. The acid image has a fixed Gaussian shape of width w, the quencher is uniform across the contact, and resist dissolves where the net acid exceeds a threshold T:

A exp(−r²/2w²) − B > T.

At the edge the two sides are equal, so r² = 2w² ln[A/(B+T)]. The diameter CD = 2r is

CD = 2w √(2 ln[A/(B+T)]).

If A ≤ B+T, not even the centre dissolves and the contact is missing. Closure therefore happens at a finite acid count, and the diameter approaches zero there as a square root.

For n photons, A is Poisson with mean mn. Its total variance is the mean of mn plus the variance of mn:

V_A = μm + μm².

The example takes μ = 300, m = 2, b = 100, T = 264 and w = 10 nm. These are round model values, not those of a particular resist. The mean acid count is a = μm = 600, and V_A = 600 + 1200 = 1800.

**What the measured spread says**

Write s = b+T = 364 and L = ln(a/s) = 0.4998. To first order, the logarithm ln[A/(B+T)] changes by δA/a − δB/s. Since A and B are independent, its variance is

σ_L² = V_A/a² + b/s² = 1800/600² + 100/364², so σ_L = 0.0759.

Differentiating CD² = 8w² ln[A/(B+T)] gives 2 CD dCD = 8w² d ln[A/(B+T)]. With CD₀ = 2w√(2L) = 20.0 nm,

σ_CD = 4w² σ_L/CD₀ = 1.52 nm.

The manuscript's distance to zero diameter, in standard deviations, is then

z_G = CD₀/σ_CD = CD₀²/(4w²σ_L) = 8w²L/(4w²σ_L) = 2L/σ_L = 13.2.

Summing over the full count distributions, for open contacts alone, gives a mean of 19.89 nm and a standard deviation of 1.55 nm. The distance becomes 12.8, and the Gaussian tail gives 10^(−37.3). The cumulative distribution of these diameters differs from the fitted Gaussian by at most 0.023. The model thus reproduces the manuscript's mean and spread, and a close fit in the centre of the histogram. The lower tail already departs: beyond three standard deviations below the mean, the model has about three times as many contacts as the Gaussian. The diameters have a skewness of about −0.36, which a few hundred contacts would show, and a few thousand would resolve the gap of 0.023. Neither number fixes probabilities of 10⁻⁹.

**The distance that matters**

A contact is missing when the margin D = A − B − T is zero or negative. Its mean is a − s = 236 and its variance is 1800 + 100 = 1900, so σ_D = 43.6 and

z_D = (a−s)/σ_D = 5.41.

This is 0.41 of the linearized distance z_G. The ratio can be bounded for other parameters of this model. Because s < a, replacing both denominators in σ_L² by a² makes it smaller, and replacing both by s² makes it larger:

σ_D/a ≤ σ_L ≤ σ_D/s.

Inserting this in z_D/z_G = (a−s)σ_L/(2Lσ_D), with s/a = e^(−L), gives

(1−e^(−L))/(2L) ≤ z_D/z_G ≤ (e^L−1)/(2L).

For the example the bounds are 0.39 and 0.65. The upper bound is below one for L < 1.256; beyond that, it no longer decides which distance is shorter. For small L both bounds tend to 1/2. The geometry explains this limit. CD is proportional to the square root of the logarithm, and the tangent to a square root at L reaches zero only after a decrease of 2L, whereas the curve itself reaches zero after a decrease of L. The Gaussian extrapolation follows the tangent.

**The simplest limit: one Poisson count**

Suppose the acid count is Poisson with large mean N and the threshold is fixed at xN, where x = e^(−L) < 1. Stirling's formula gives, to leading order in N,

ln P(A = xN) ≈ −N + xN ln N − xN ln(xN) + xN
= −N(1 − x + x ln x)
= −N[1 − (1+L)e^(−L)].

Going down from xN, each probability is at most x times the one above it. The sum over all missing cases is therefore at most 1/(1−x) times its largest term, which leaves the exponent unchanged.

The extrapolation has σ_L² = 1/N, and its leading exponent is z_G²/2 = 2L²N. To compare the two, define

h(L) = L²/2 − 1 + (1+L)e^(−L).

Then h(0) = 0 and h′(L) = L(1−e^(−L)) ≥ 0, so h(L) ≥ 0. The true exponent per count is at most L²/2, while the extrapolated one is 2L², at least four times as large. This holds for every L > 0 in this limit. At x = 0.6 the exponents are 0.0935 and 0.522 per count, a ratio of 5.6. Direct Poisson sums give 0.0937 for the first.

**Graininess alone does not supply the missing failures**

For acids released in Poisson numbers by Poisson photons, the manuscript's remark about acid counts has the wrong sign: their graininess does not raise the lower tail above the Gaussian exponent of the same variance. For any θ > 0, the factor e^(θ(a−t−A)) is at least one whenever A ≤ a−t, hence

P(A ≤ a−t) ≤ e^(θ(a−t)) E[e^(−θA)].

Averaging over the Poisson number of photons gives E[e^(−θA)] = exp(μ(E[e^(−θY)] − 1)). For x ≥ 0 one has e^(−x) ≤ 1 − x + x²/2: the difference of the two sides and its slope vanish at x = 0, and its second derivative, 1 − e^(−x), is not negative. With μE[Y] = a and μE[Y²] = μ(m+m²) = V_A,

P(A ≤ a−t) ≤ exp(−θt + θ²V_A/2).

The choice θ = t/V_A yields exp(−t²/2V_A). The acid deficit is thus bounded by the Gaussian exponent of the same variance.

Excess quencher works the other way, so the margin needs its own check. Its third cumulant is

κ₃ = μE[Y³] − b = μ(m+3m²+m³) − b = 6600 − 100 = 6500.

It is positive whenever b < a, because Y³ ≥ Y for a non-negative integer and hence μE[Y³] ≥ a. The exponent for a deficit t is the maximum over θ of θt − σ_D²θ²/2 + κ₃θ³/6 − …. Since the maximum is stationary, the first correction follows by inserting the Gaussian value θ = t/σ_D². With z = t/σ_D and skewness ρ₃ = κ₃/σ_D³ = 0.0785, the exponent is

z²/2 + ρ₃z³/6 + ….

At z = 5.41 the two terms are 14.7 and 2.1. The correction makes missing contacts rarer than a Gaussian margin would.

**The missing rate**

For the rate itself, use the cumulant function

K(θ) = ln E[e^(−θD)] = μ[exp(m(e^(−θ)−1)) − 1] + b(e^θ−1) + θT.

Weighting each value d of D by e^(−θd) and normalizing defines a tilted distribution P_θ, so that P(D=d) = e^(K+θd) P_θ(d). Choose θ such that K′(θ) = 0. The tilted mean is then zero, the tilted variance is K″, and near d = 0 one may set P_θ ≈ 1/√(2πK″). Summing the factors e^(−θk) over d = −k = 0, −1, −2, … gives

P(missing) ≈ e^K / [(1−e^(−θ)) √(2πK″)].

With θ = 0.159, K = −17.21 and K″ = 1149, the numerator is 3.36×10⁻⁸ and the denominator is 0.147 × 85.0 = 12.5. The result is 2.69×10⁻⁹. The direct sum gives 2.63×10⁻⁹, about 2% lower. For this model contact, the manuscript's extrapolation is too small by nearly 29 decades.

The causes can be separated by exchanging one ingredient at a time. "Linear" means that the diameter is replaced by its first-order expansion in both counts; Gaussian counts keep the same means and variances. For the full diameter their closure limit is set at D = 1/2, halfway between the last missing and the first open integer margin. The decimal logarithms of the rates are:

- Gaussian counts, linear diameter: −39.2
- discrete counts, linear diameter: −53.1
- Gaussian counts, full diameter: −7.5
- discrete counts, full diameter: −8.6

Restoring the full diameter raises the rate by 32 decades for Gaussian counts and by 45 for discrete ones. Replacing Gaussian by discrete counts lowers it for both forms of the diameter. In this model the heavy failure tail comes from the nonlinear development map.

**When discrete chemistry does make the tail heavier**

The answer changes if the suppressing species arrives in rare large lumps. Add quencher aggregates of c = 200 molecules, Poisson in number with mean ν = 10⁻⁵ per contact, each taken to act uniformly over the blur volume. One aggregate cuts the mean margin from 236 to 36, and the contact is then missing with probability 0.209. To first order in ν the added rate is

ν × 0.209 = 2.09×10⁻⁶.

The total is also 2.09×10⁻⁶, about 800 times the rate without aggregates. A Gaussian margin of the same mean and variance, with the limit again at D = 1/2, gives 3.3×10⁻⁸; the actual rate is some 60 times larger. Yet the standard deviation of the diameter changes by 0.025%, and the extrapolated rate remains near 10^(−37.3).

Skewness gives no warning either. The aggregates change κ₃ by −νc³ = −80, leaving it at 6420, still positive. The skewness of the diameters, the quantity that can be measured, moves only from −0.356 to −0.360. The expansion in z describes moderate deviations; here the failures come from a separate, rare population that the mean, variance and skewness hardly register.

The manuscript could try to save the method by ending the Gaussian integral at some nonzero diameter instead of zero, chosen so that it reproduces a known rate of closed contacts. Without aggregates this cutoff is 10.9 nm; with them it is 12.8 nm. A cutoff calibrated on the first material would miss the second material's rate by a factor of about 800. It is a fitted number, not a property of the spread. Nor is it a new definition of failure: the actual fraction of model contacts below 10.9 nm is about 10⁻⁵, far above the rate of closed contacts.

**Does the fixed image shape matter?**

So far all noise has entered through two counts. A spatial calculation removes that restriction. On average 450 photons fall at random positions with a Gaussian spread of 8 nm, each releases acids as before, and a Gaussian blur of 6 nm follows, so the mean image has w = √(8²+6²) = 10 nm. Quencher noise is omitted, and the threshold is 0.6065 of the mean peak. The diameter is that of a circle with the dissolved area. A contact is missing only if the acid field stays below threshold everywhere.

Such events are too rare for direct sampling. Photon and acid numbers are therefore drawn from a distribution tilted by e^(−θF), where F is the field at the centre, and each missing event receives the weight e^(θF) E[e^(−θF)]. Since F cannot exceed the threshold in a missing contact, the weights are bounded. In a case with frequent failures, direct and tilted sampling gave 0.111 ± 0.004 and 0.108 ± 0.002, in agreement within their standard errors.

The diameters have mean 20.0 nm and standard deviation 1.22 nm, from which the Gaussian gives roughly 10⁻⁶⁰, uncertain by a few decades because the standard deviation is itself sampled. The sampled missing rate is (1.32 ± 0.04)×10⁻⁹, with photon positions on a 2 nm lattice and the field read on a 1 nm grid. Continuous positions give the same rate within this error, and halving the field grid lowers it by about 0.03×10⁻⁹. The failure of the extrapolation is not produced by the fixed image shape.

**What the manuscript may claim**

The data support a statement about the spread of open contacts. A missing rate requires either a tested model of the failure mechanism or counted failures. For N independent, identical contacts with missing rate p, the chance of seeing none is (1−p)^N ≈ e^(−Np). Setting this to 0.05 gives Np = ln 20 ≈ 3, so zero failures in N contacts bound the rate by about 3/N at 95% confidence. A 95% chance of seeing at least one failure takes 1.1×10⁹ contacts without aggregates and 1.4×10⁶ with them.

The rates computed here should not be transferred to a real process. The model leaves out dose drift between contacts, the depth of the resist, development kinetics and etching. The complete values are in the numerical output below.

Table of computed values

```
photons 300, acids per photon 2 (counts)
quencher 100, threshold 264 (counts)
image width w = 10.0 nm
mean acid 600, acid variance 1800 (counts)
L = 0.4998, sigma_L = 0.07586 (no unit)
CD at mean counts = 19.996 nm
CD mean, open contacts = 19.893 nm
CD standard deviation, exact = 1.5484 nm
CD standard deviation, linearized = 1.5175 nm
largest CDF gap to fitted Gaussian = 0.0231
Gaussian distance to zero CD: measured 12.847 sigma
Gaussian distance to zero CD: linearized 13.176 sigma
margin mean 236, sd 43.589 (counts)
margin distance to closure = 5.414 sigma
distance ratio z_D/z_G = 0.4109
bounds on ratio = 0.3935 to 0.6486
L where upper bound reaches one = 1.2564
log10 missing rate, CD extrapolation = -37.35
missing rate, exact sum = 2.6259e-09 per contact
missing rate, saddle formula = 2.6872e-09 per contact
saddle theta = 0.15917, K = -17.2089, K'' = 1148.81
margin third cumulant = 6500, skewness = 0.07848
pure Poisson case: L = 0.5108
pure Poisson true exponent, formula = 0.09350 per count
pure Poisson true exponent, sums = 0.09368 per count
pure Poisson extrapolated exponent = 0.52189 per count
pure Poisson exponent ratio = 5.581
log10 rate, Gaussian counts, linear CD = -39.22
log10 rate, discrete counts, linear CD = -53.14
log10 rate, Gaussian counts, full CD = -7.48
log10 rate, discrete counts, full CD = -8.58
aggregate size 200, mean number 1e-05
missing probability given one aggregate = 0.2090
missing rate with aggregates = 2.0922e-06 per contact
rate increase by aggregates = 796.7 times
relative change of CD sd = 0.0248 percent
Gaussian-margin rate with aggregates = 3.293e-08
log10 CD extrapolation, aggregates = -37.33
matching cutoff CD, no aggregates = 10.851 nm
matching cutoff CD, aggregates = 12.765 nm
contacts for 95% chance of a failure = 1.14e+09
same with aggregates = 1.43e+06
spatial: image width 8 nm, blur 6 nm
spatial: 450 photons, level 0.6065 of peak
spatial CD mean 19.98 nm, sd 1.219 nm
spatial log10 rate, CD extrapolation = -59.9
spatial missing rate = 1.32e-09 +- 3.6e-11
sampler check, direct = 0.1111 +- 0.0035
sampler check, tilted = 0.1079 +- 0.0016
```
